# Peak gate temperature from a gate-resistance reading

## Problem

In some field-effect transistors the gate is a thin metal strip, whose electrical resistance rises with temperature. Measured from end to end, the strip can serve as a thermometer. In one such measurement the reported mean rise above base temperature is 60 K. The temperature profile along the gate is taken to be a parabola, with both ends at base temperature. What is the peak rise?

The example is a gallium nitride (GaN) high-electron-mobility transistor on a suspended bridge: the silicon under the device has been removed, and the gate runs from one anchor to the other. Rough typical values are used.

- The bridge is \(W=100\) µm long, \(w=10\) µm wide and \(t=2\) µm thick. The length \(W\) is what device engineers call the gate width.
- The thermal conductivities are 150 W/(m K) for GaN and 300 W/(m K) for the gold contacts, whose total cross-section is 2.0 µm².
- The gate metal has cross-section \(A_g=0.2\) µm², resistivity \(\rho_0=3.0\) µΩ cm at the base temperature \(T_0=300\) K, and linear temperature coefficient \(\alpha=0.0030\) K⁻¹.

The coordinate \(x\) runs along the gate from 0 to \(W\), and \(\theta(x)\) is the local rise above base temperature. Its length average is \(\theta_m\) and its maximum is \(\theta_p\). The resistance is measured with four terminals, so lead resistance does not enter.

## First estimate by scaling

Heat released in the bridge leaves through the two anchors. The rise therefore climbs from zero at each end to \(\theta_p\) near the middle. If the climb is replaced by a straight line, the average is half the maximum:

\[
\theta_m\sim\tfrac12\theta_p,\qquad \theta_p\sim 2\times 60\ \text{K}=120\ \text{K}.
\]

This estimate is also an upper bound for a wide class of profiles. Where heat is released and none is lost sideways, the profile of a bridge with constant conductivity is nowhere convex. It then lies on or above the two straight lines joining its peak to the zero ends, so \(\theta_m\ge\theta_p/2\). A mean cannot exceed the maximum, so \(\theta_m\le\theta_p\). For a 60 K mean and such a profile, the peak lies between 60 K and 120 K. The upper bound needs the constant conductivity: if the conductivity falls as \(T^{-1.4}\) and all the heat is released at the centre, the peak is 131 K.

The same picture gives the power. Let \(K\) be the sum of conductivity times cross-section over all layers, which are assumed to share one temperature at each \(x\):

\[
K=150\times 20\times10^{-12}+300\times2\times10^{-12}
=3.6\times10^{-9}\ \text{W m/K}.
\]

Half the power \(P\) flows to each end over a distance \(W/2\), with a temperature drop \(\theta_p\). Hence \(P/2\sim K\theta_p/(W/2)\), or

\[
P\sim\frac{4K\theta_p}{W}
=\frac{4\times3.6\times10^{-9}\times120}{10^{-4}}\ \text{W}\approx17\ \text{mW}.
\]

## Exact solution

**What the resistance reports.** Thin slices of the strip are in series, so their resistances add. With resistivity \(\rho_0(1+\alpha\theta)\),

\[
R=\frac{\rho_0}{A_g}\int_0^W(1+\alpha\theta)\,dx
=\frac{\rho_0W}{A_g}\left(1+\frac{\alpha}{W}\int_0^W\theta\,dx\right)
=R_0(1+\alpha\theta_m).
\]

The reading is thus the length average, provided that the cross-section is uniform and the resistance law is linear. For the example, \(R_0=\rho_0W/A_g=15.0\) Ω. The hot resistance is \(15.0\,(1+0.0030\times60)=17.7\) Ω.

**The parabola.** Write \(\theta=a_0+a_1x+a_2x^2\). The condition \(\theta(0)=0\) gives \(a_0=0\). The condition \(\theta(W)=0\) gives \(a_1=-a_2W\). With \(C=-a_2\),

\[
\theta=Cx(W-x).
\]

The derivative \(C(W-2x)\) vanishes at \(x=W/2\), where

\[
\theta_p=\frac{CW^2}{4}.
\]

The average is

\[
\theta_m=\frac{C}{W}\int_0^W(Wx-x^2)\,dx
=\frac{C}{W}\left(\frac{W^3}{2}-\frac{W^3}{3}\right)=\frac{CW^2}{6}.
\]

Dividing the two results removes \(C\) and \(W\):

\[
\boxed{\theta_p=\tfrac32\,\theta_m=\tfrac32\times60\ \text{K}=90\ \text{K}}
\]

The hottest point of the gate is at \(300+90=390\) K.

A good part of the gate is hotter than the reading. In terms of \(\xi=2x/W-1\), which runs from −1 to 1, the profile is \(\theta=\theta_p(1-\xi^2)\). It exceeds \(\tfrac23\theta_p\) where \(|\xi|<1/\sqrt3\), which is 58% of the length.

**When the profile is a parabola.** Let heat be released at a uniform rate \(q\) per unit length and leave only through the ends. The heat flow in the \(+x\) direction is \(-K\theta'\). In a steady state, the flow leaving a slice exceeds the flow entering it by the heat released inside:

\[
\frac{d}{dx}(-K\theta')=q\quad\Longrightarrow\quad K\theta''=-q .
\]

For constant \(K\), the second derivative is constant and \(\theta\) is quadratic. Since \(\theta''=-2C\), we have \(C=q/(2K)\), and therefore

\[
\theta_p=\frac{qW^2}{8K},\qquad P=qW=\frac{8K\theta_p}{W}
=\frac{8\times3.6\times10^{-9}\times90}{10^{-4}}\ \text{W}=25.9\ \text{mW}.
\]

This is 0.26 W per mm of gate width. The power depends on the assumed conductivities. If all the metal had the 244 W/(m K) that the Wiedemann–Franz law gives for the gate's resistivity, the power would be 25.1 mW, with the same peak. A numerical solution of the heat balance on a grid, supplied with this power, gives a peak of 90.000 K; the gate resistance summed over its slices then reads 60.000 K.

## Comparison of the two

The scaling estimate of the peak, 120 K, is one third above the exact 90 K. The straight-line profile would need all the heat to be released at the centre, so that the full flow \(P/2\) crosses every point of each half. With uniform heating, the flow is \(P/2\) only at the ends and falls linearly to zero at the centre. The true profile is steep near the anchors and flat in the middle, which raises its average from one half to two thirds of the peak.

The power estimate is low, 17 mW against 26 mW. Two factors enter. The estimated peak is too large by \(4/3\), while the coefficient 4 stands in place of 8 because the average flow in each half is half the flow at its end. Together they give \(\tfrac43\times\tfrac12=\tfrac23\), the ratio found.

## How far the bridge departs from a parabola

Each effect below is taken alone, with the reading held at 60 K.

**Loss to the air.** Let the bridge lose heat \(g\theta\) per unit length sideways. Then \(K\theta''-g\theta=-q\). The solution that vanishes at \(\xi=\pm1\) is

\[
\theta=\frac qg\left(1-\frac{\cosh u\xi}{\cosh u}\right),\qquad u=\frac W2\sqrt{\frac gK}.
\]

Its value at \(\xi=0\) and its average over \(\xi\) give

\[
\frac{\theta_p}{\theta_m}=\frac{1-1/\cosh u}{1-(\tanh u)/u}.
\]

For small \(u\), the numerator is \(\tfrac12u^2(1-\tfrac5{12}u^2)\) and the denominator is \(\tfrac13u^2(1-\tfrac25u^2)\), to the order shown. The ratio is then \(\tfrac32(1-u^2/60)\). For large \(u\) it tends to 1, because each point loses its heat locally and the ends affect only their own neighbourhood. For a rough value in still air, replace the flat bridge by a cylinder of radius \(w/4\) inside a cold cylinder of radius \(d=100\) µm. With an air conductivity of 0.026 W/(m K), \(g=2\pi k_{\text{air}}/\ln(4d/w)=0.044\) W/(m K). It gives \(u=0.175\) and lowers the peak by only 0.05 K. This formula is for a long cylinder, while here \(d\) equals the bridge length; including conduction through the air to cold walls at the two ends raises the effective loss to about 0.06 W/(m K) and the drop to about 0.06 K.

**Heating that depends on temperature.** At fixed voltage, a hotter part of the channel may carry less current. Take the heating as \(q(1-c\theta)\) with an assumed \(c=0.0030\) K⁻¹. The equation is the previous one with \(g\) replaced by \(qc\), so \(q/g\) becomes \(1/c\). The reading fixes \(u\) through \(1-(\tanh u)/u=c\theta_m=0.18\), which gives \(u=0.83\). The peak is then 89 K.

**Warm anchors.** The heat must spread into the silicon beyond each end. Let each anchor have thermal resistance \(R_s\). It carries \(P/2\), so both ends rise by \(\theta_e=R_sP/2\). The parabola now stands on this pedestal, with height \(\Delta\) above it:

\[
\theta_m=\theta_e+\tfrac23\Delta,\qquad
\theta_p=\theta_e+\Delta=\tfrac32\theta_m-\tfrac12\theta_e .
\]

The last form follows from \(\Delta=\tfrac32(\theta_m-\theta_e)\). With \(P=8K\Delta/W\), the end rise is \(\theta_e=s\Delta\), where \(s=4KR_s/W\). As a model of the anchor, take a disc at uniform temperature, with the area of the bridge's cross-section, on a large block of silicon. A disc of radius \(a\) on a half-space of conductivity \(k\) has thermal resistance \(1/(4ka)\). With \(k=150\) W/(m K) for silicon and \(a=\sqrt{wt/\pi}=2.5\) µm, this gives \(R_s=661\) K/W and \(s=0.095\). Then \(\Delta=60/(0.095+0.667)\approx79\) K, the ends are 7.5 K above base, and the peak is 86 K. The value depends on the geometry assumed: a 10 µm × 2 µm rectangle at uniform temperature gives about 570 K/W on a half-space and about 880 K/W at the top edge of a silicon wall, with peaks of 87 K and 85 K. These models join the bridge end directly to silicon. If instead the GaN film continues on top of the silicon across an assumed boundary resistance of \(3\times10^{-8}\) m² K/W, \(R_s\) is roughly 1200 K/W for a film that widens over the silicon and 1500 K/W for a strip that stays 10 µm wide, and the peak is 84 K and 83 K.

**Falling conductivity.** Let \(K\) vary as \((T/T_0)^{-n}\), with \(T=T_0+\theta\) and an assumed \(n=1.4\). Define

\[
\psi=\int_0^\theta\left(1+\frac{\theta'}{T_0}\right)^{-n}d\theta' ,
\]

where \(\theta'\) is here the integration variable. The heat flow is then \(-K_0\,d\psi/dx\), with \(K_0\) the value at base temperature. Thus \(\psi\), rather than \(\theta\), is the parabola; call its maximum \(\psi_p\). To leading order \(\theta\approx\psi+n\psi^2/(2T_0)\). The mean square of a parabola of height \(\psi_p\) is

\[
\frac{16\psi_p^2}{W^5}\int_0^W x^2(W-x)^2dx=\frac{16}{30}\psi_p^2=\frac{8}{15}\psi_p^2 ,
\]

so the ratio becomes

\[
\frac{\theta_p}{\theta_m}\approx\frac{\psi_p\left(1+\dfrac{n\psi_p}{2T_0}\right)}{\tfrac23\psi_p\left(1+\dfrac45\,\dfrac{n\psi_p}{2T_0}\right)}
\approx\frac32\left(1+\frac{n\psi_p}{10T_0}\right).
\]

The hot centre conducts less well, and the profile becomes more pointed. Without the expansion, the peak is 93.6 K. The same power law was applied to the whole of \(K\), including the gold; if the gold conductivity is held constant, the peak is 92.8 K. The shift depends on the assumed exponent: with constant gold and \(n=0.5\), the peak is 91.0 K.

**Curved resistance law.** Suppose that the resistivity is \(\rho_0[1+\alpha(\theta+b\theta^2)]\), with an assumed \(b=2\times10^{-4}\) K⁻¹. If the data are still read with the linear law, the mean-square result above gives

\[
60\ \text{K}=\tfrac23\theta_p+\tfrac8{15}b\theta_p^2 ,
\]

and \(\theta_p=88.7\) K. If the gate was calibrated on a uniformly heated stage, the left side becomes \(60+b\,(60)^2=60.7\) K, and \(\theta_p=89.8\) K. Calibration removes most of the error, but not the part due to the spread of temperature along the gate.

**Smaller effects.** A sense current of 1.0 mA releases 17.7 µW in the hot gate. Scaled from the 25.9 mW that produce the 60 K mean, this adds 0.04 K. Across the bridge, suppose that heat enters along the centre line, evenly through the thickness, and that the GaN alone spreads it. Each part of the width carries off an equal share of the heat lengthwise, so the flow to each side starts at \(q/2\) per unit length and falls linearly to zero at the edge. Its average over the distance \(w/2\) is \(q/4\), so the drop is \((q/4)(w/2)/(k_{\text{GaN}}t)=qw/(8k_{\text{GaN}}t)=1.1\) K. In a transistor the heat enters near the top surface. For a heated strip 0.5 µm wide on the top face the centre-to-edge drop is about 2.1 K, and a gate on that strip is about 1.8 K above the mean of the cross-section. Away from the ends this offset acts like the pedestal of warm anchors. It fades close to the ends, which are held at base temperature, and it lowers the peak by about 0.8 K.

Among the effects above, the largest single shifts come from warm anchors, which lower the peak by 3 to 7 K, and from falling conductivity, which raises it by 1 to 4 K, depending on the models chosen. All of them assume that the whole bridge is heated. If uniform heating covers only the middle 80% of the length the peak is 91.5 K, and if it covers only the middle half the peak is 98 K.

## A gate on a thick substrate

If a GaN transistor keeps its substrate, heat flows down into it along the whole gate. As a second case, let a surface strip of length \(W=100\) µm and width 0.5 µm be heated uniformly on a thick, uniform block. Each heated element contributes a rise proportional to \(1/r\) at distance \(r\). For a point at the corner of an \(a\times b\) rectangle, the integral of \(1/r\) is

\[
I(a,b)=\int_0^b\operatorname{arsinh}\frac ay\,dy
=b\operatorname{arsinh}\frac ab+a\operatorname{arsinh}\frac ba ,
\]

where the second form follows from integration by parts. A point on the centre line of the strip is the common corner of four rectangles, each of width \(b=0.25\) µm. Hence \(\theta(x)\propto 2[I(x,b)+I(W-x,b)]\).

For \(a\gg b\), \(I\approx b[\ln(2a/b)+1]\). The average of this over \(a\) from 0 to \(W\) is \(b\ln(2W/b)\), because the average of \(\ln a\) is \(\ln W-1\); the short range where \(a\) is not large compared with \(b\) contributes little. The centre has \(a=W/2\) on both sides, so

\[
\frac{\theta_p}{\theta_m}\approx\frac{\ln(W/b)+1}{\ln(2W/b)}
=\frac{\ln400+1}{\ln800}=1.046 .
\]

The same 60 K reading now means a peak of 63 K, with the ends at 34.5 K. The conductivity of the block, taken as independent of temperature, cancels because the reading is held fixed. The rule \(\theta_p=\tfrac32\theta_m\) would overstate this peak by 27 K, or 43% of its value. These values assume that the measured gate ends where the heating ends and that the gate metal carries no heat. Conduction along a gate of 0.2 µm² at 300 W/(m K) leaves the peak almost unchanged but warms the points just inside the ends by about 5 K. If the measured gate runs 5, 10 or 20 µm beyond each end of the heated strip, the same reading means a peak of 67, 72 or 81 K.

## The model beside real devices

The bridge's 0.26 W/mm is low: radio-frequency GaN transistors on silicon carbide run at several W/mm, as a rough figure. Such devices break the assumption that heat leaves through the gate ends, and in the thick-block model this moves the peak from 90 K to 63 K. That model leaves out the layer structure, the finite substrate thickness, neighbouring gates and any unheated length of gate included in the measurement. In both cases the result is the temperature of the gate metal. The channel can be hotter in a small region at the drain side of the gate, which is not estimated here.

The power needed for the 60 K reading differs between the two models: 0.26 W/mm for the bridge and about 4 W/mm for a block with \(k=150\) W/(m K). The end-to-end resistance alone, however, does not show the shape of the profile. Voltage taps at \(W/4\) and \(3W/4\) could. Over the middle half, \(|\xi|<\tfrac12\), the mean of \(1-\xi^2\) is \(1-\tfrac1{12}=\tfrac{11}{12}\), so the parabola predicts a mean rise of \(\tfrac{11}{12}\times90=82.5\) K there. On the thick block, with the gate measured only over the heated length, that mean is 62 K. Unheated gate beyond the ends narrows the gap: with 20 µm at each end, the mean over the middle half of the heated strip is 81 K, close to the value for the parabola.

## Calculated quantities

```
INPUTS (rough typical values)
reported mean rise              60.0 K
base temperature                300 K
gate length anchor to anchor    100 um
bridge width, thickness         10, 2 um
conductivity GaN, gold, silicon 150, 300, 150 W/(m K)
area of all metal, of gate      2.0, 0.2 um^2
gate resistivity at base        3.0 uohm cm
linear resistance coefficient   0.0030 1/K
MAIN RESULT
gate resistance cold, hot       15.00, 17.70 ohm
reading from solver resistance  60.000 K
peak rise, 3/2 rule             90.00 K
peak rise, heat solver          90.000 K
peak gate temperature           390.0 K
gate fraction above the mean    0.577
K (conductivity times area)     3.60 nW m/K
power needed                    25.92 mW
power per gate width            0.259 W/mm
NEGLECTED EFFECTS, each alone, reading kept at its input value
air: loss per length            0.0443 W/(m K)
air: u, peak rise               0.175, 89.95 K
heating slope assumed           0.0030 1/K
heating slope: u, peak rise     0.830, 89.00 K
anchor thermal resistance       661 K/W
anchor: s, end rise             0.0951, 7.49 K
anchor: peak rise               86.25 K
conductivity exponent assumed   1.4
falling conductivity: peak rise 93.60 K
resistance curvature assumed    2.0e-04 1/K
curvature, linear law: peak     88.74 K
curvature, calibrated: peak     89.79 K
sense current                   1.0 mA
sense power, mean rise          17.7 uW, 0.041 K
centre-to-edge drop over width  1.08 K
CONTRAST: same reading, finger on a thick uniform substrate
heated strip width              0.5 um
peak-to-mean ratio              1.046
peak rise                       62.7 K
end rise                        34.5 K
```
